# Shot noise of a resonant double barrier at large bias: a numerical check

```python
"""Zero-temperature Fano factor of a resonant double barrier.

Result under test: F = S/(2 e I) = (GL^2 + GR^2)/(GL + GR)^2 when the
resonance lies well inside the energy window that is filled in the emitter
and empty in the collector. GL, GR: partial widths (escape rate times hbar)
through the left (emitter) and right (collector) barrier; S: one-sided
zero-frequency current noise; I: mean current; T(E): transmission.
Device units: eV, nm, free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq


def fano(gl, gr):
    return (gl**2 + gr**2) / (gl + gr)**2


# ---------- free fermions on a chain: variance of transferred charge ------
def chain_fano_dynamics(gl, gr, sites=200, t1=80.0, t2=160.0):
    """Left lead full, right lead and resonant site empty; hopping = 1."""
    size = 2 * sites + 1
    hop = np.ones(size - 1)
    hop[sites - 1] = np.sqrt(gl / 2)
    hop[sites] = np.sqrt(gr / 2)
    ham = -np.diag(hop, 1) - np.diag(hop, -1)
    energies, modes = np.linalg.eigh(ham)
    moments = []
    for time in (t1, t2):
        right = modes[sites + 1:] * np.exp(-1j * energies * time)
        amp = right @ modes[:sites].T
        corr = amp @ amp.conj().T
        mean = np.trace(corr).real
        moments.append((mean, mean - np.sum(np.abs(corr)**2)))
    (m1, v1), (m2, v2) = moments
    return (v2 - v1) / (m2 - m1)


def chain_fano_scattering(gl, gr):
    """1 - int T^2 / int T over the whole band of the same chain."""
    angle = np.linspace(-np.pi / 2, np.pi / 2, 200001)
    energy = 2 * np.sin(angle)
    shape = np.cos(angle)
    real_part = energy * (1 - (gl + gr) / 4)
    trans = gl * gr * shape**2 / (real_part**2 + ((gl + gr) * shape / 2)**2
                                  + 1e-300)
    return 1 - (simpson(trans**2 * shape, x=angle)
                / simpson(trans * shape, x=angle))


def band_shift(gl, gr):
    """First-order lowering of F by the finite band, hopping = 1."""
    return 2 * gl * gr / (np.pi * (gl + gr))


chain_rows = []
for gl, gr in ((0.1, 0.1), (0.05, 0.15)):
    dynamic = chain_fano_dynamics(gl, gr)
    scattering = chain_fano_scattering(gl, gr)
    assert abs(dynamic - scattering) < 3e-3   # finite observation time
    for scale in (1.0, 0.1, 0.01):
        narrow = chain_fano_scattering(gl * scale, gr * scale)
        shift = band_shift(gl * scale, gr * scale)
        # the remainder is of second order in width over hopping
        assert abs(fano(gl, gr) - narrow - shift) < 0.1 * shift
    assert abs(narrow - fano(gl, gr)) < 1e-3   # wide-band limit
    chain_rows.append((gl, gr, dynamic, scattering,
                       fano(gl, gr) - band_shift(gl, gr),
                       narrow, fano(gl, gr)))


# ---------- finite window around a Lorentzian resonance -------------------
def window_fano(gl, gr, half_window):
    x = 2 * half_window / (gl + gr)
    return 1 - 2 * gl * gr / (gl + gr)**2 * (
        1 + x / ((1 + x * x) * np.arctan(x)))


def lorentz(energy, gl, gr):
    return gl * gr / (energy**2 + (gl + gr)**2 / 4)


for half in (0.3, 4.0, 40.0):
    first = quad(lorentz, 0, half, args=(1.0, 3.0))[0]
    second = quad(lambda e: lorentz(e, 1.0, 3.0)**2, 0, half)[0]
    assert abs(1 - second / first - window_fano(1.0, 3.0, half)) < 1e-7


# ---------- counting statistics of rate equations -------------------------
def counting_fano(levels, fill, leave_right, leave_left):
    """Rates are functions of stored number; only exits right are counted."""
    rates = np.zeros((levels + 1, levels + 1))
    counted = np.zeros_like(rates)
    for n in range(levels + 1):
        if n < levels:
            rates[n + 1, n] += fill(n)
        if n > 0:
            rates[n - 1, n] += leave_right(n) + leave_left(n)
            counted[n - 1, n] = leave_right(n)
    rates -= np.diag(rates.sum(axis=0))
    step = 1e-3
    low, mid, high = (
        np.linalg.eigvals(rates + np.expm1(chi) * counted).real.max()
        for chi in (-step, 0.0, step))
    return (high - 2 * mid + low) / step**2 / ((high - low) / (2 * step))


rate_fano = counting_fano(1, lambda n: 1.0, lambda n: 3.0, lambda n: 0.0)
assert abs(rate_fano - fano(1.0, 3.0)) < 1e-5
occ = 0.6   # partly filled emitter: electrons may also return to it
partial = counting_fano(1, lambda n: occ, lambda n: 3.0,
                        lambda n: 1 - occ)
assert abs(partial - (1 - 2 * 3.0 * occ / 16)) < 1e-5
feedback = 1.5   # supply of states falls linearly with stored number
charged = counting_fano(12, lambda n: (30 - feedback * n) - n,
                        lambda n: 3.0 * n, lambda n: 0.0)
assert abs(charged - fano(1 + feedback, 3.0)) < 1e-5


# ---------- layered double barrier under bias -----------------------------
WAVE = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
MASS_WELL, MASS_BARRIER, OFFSET = 0.20, 0.30, 2.0
D_EMITTER, D_WELL = 1.2, 2.0
FERMI, LEVEL = 0.10, 0.05


def scatter(energy, layers, inside, outside):
    """Reflection amplitude and transmission; media are (potential, mass)."""
    a, b, c, d = 1 + 0j, 0j, 0j, 1 + 0j
    for width, pot, mass in layers:
        k = WAVE * np.sqrt(mass * (energy - pot) + 0j)
        co, si = np.cos(k * width), np.sin(k * width)
        up, down = mass * si / k, -k * si / mass
        a, c = co * a + up * c, down * a + co * c
        b, d = co * b + up * d, down * b + co * d
    q_in, q_out = (WAVE * np.sqrt((energy - pot) / mass)
                   for pot, mass in (inside, outside))
    p = 1j * q_out * a - c
    s = 1j * q_in * (1j * q_out * b - d)
    r = -(p + s) / (p - s)
    t = a * (1 + r) + 1j * q_in * b * (1 - r)
    return r, q_out / q_in * np.abs(t)**2


def halves(d_collector, bias):
    """Slices left and right of the well centre, and potential there."""
    length = D_EMITTER + D_WELL + d_collector
    parts, start = [], 0.0
    for width, height, mass, count in (
            (D_EMITTER, OFFSET, MASS_BARRIER, 20),
            (D_WELL / 2, 0.0, MASS_WELL, 12),
            (D_WELL / 2, 0.0, MASS_WELL, 12),
            (d_collector, OFFSET, MASS_BARRIER, 20)):
        dz = width / count
        parts.append([(dz, height - bias * (start + (j + 0.5) * dz) / length,
                       mass) for j in range(count)])
        start += width
    centre = -bias * (D_EMITTER + D_WELL / 2) / length
    return parts[0] + parts[1], parts[2] + parts[3], centre


def round_trip(energy, d_collector, bias):
    left, right, centre = halves(d_collector, bias)
    well = (centre, MASS_WELL)
    r_left, t_left = scatter(energy, left[::-1], well, (0.0, MASS_WELL))
    r_right, t_right = scatter(energy, right, well, (-bias, MASS_WELL))
    return np.angle(r_left * r_right), t_left, t_right


def resonance(d_collector):
    """Bias that puts the lowest level at LEVEL, and partial widths."""
    def phase(bias):
        return round_trip(LEVEL, d_collector, bias)[0]
    grid = np.arange(0.02, 1.3, 0.04)
    old = phase(grid[0])
    for low, high in zip(grid[:-1], grid[1:]):
        new = phase(high)
        if old < 0 <= new and new - old < 1.5:
            break
        old = new
    else:
        raise RuntimeError("no resonance found in the bias range")
    bias = brentq(phase, low, high, xtol=1e-14)
    step = 1e-4
    slope = (round_trip(LEVEL + step, d_collector, bias)[0]
             - round_trip(LEVEL - step, d_collector, bias)[0]) / (2 * step)
    _, t_left, t_right = round_trip(LEVEL, d_collector, bias)
    return bias, t_left / slope, t_right / slope


def full_device(d_collector, bias, gl, gr):
    """Whole-stack Fano factors, supply integral, peak, half-width value."""
    left, right, _ = halves(d_collector, bias)
    total = gl + gr

    def trans(energy):
        return scatter(energy, left + right, (0.0, MASS_WELL),
                       (-bias, MASS_WELL))[1]
    u = np.linspace(np.arctan(2 * (1e-6 - LEVEL) / total),
                    np.arctan(2 * (FERMI - LEVEL) / total), 8001)
    energy = LEVEL + total / 2 * np.tan(u)
    jac = total / 2 / np.cos(u)**2
    t = trans(energy)
    supply = FERMI - energy
    one = 1 - simpson(t * t * jac, x=u) / simpson(t * jac, x=u)
    current = simpson(supply * t * jac, x=u)
    three = 1 - simpson(supply * t * t * jac, x=u) / current
    return one, three, current, trans(LEVEL), trans(LEVEL + total / 2)


def log_ratio(d_collector):
    _, gl, gr = resonance(d_collector)
    return np.log(gl / gr)


matched = brentq(log_ratio, 1.0, 2.2, xtol=1e-7)
table = []
for d_collector in (1.0, 1.2, 1.6, 2.0, matched):
    bias, gl, gr = resonance(d_collector)
    one, three, current, peak, half = full_device(d_collector, bias, gl, gr)
    assert abs(one - fano(gl, gr)) < 3e-3      # finite window and widths
    assert abs(three - fano(gl, gr)) < 3e-3
    assert abs(peak / (4 * gl * gr / (gl + gr)**2) - 1) < 0.01
    assert abs(half / peak - 0.5) < 0.01
    expected = 2 * np.pi * gl * gr / (gl + gr) * (FERMI - LEVEL)
    assert abs(current / expected - 1) < 0.02
    table.append((d_collector, bias, gl, gr, fano(gl, gr), one, three, peak))

# ---------- matched device: current, noise, neglected effects -------------
_, bias, gl, gr, f_ideal, _, _, _ = table[-1]
total = gl + gr
dos = MASS_WELL * const.m_e / (np.pi * const.hbar**2) * const.e   # 1/(eV m2)
density_j = (const.e * dos * (FERMI - LEVEL) * gl * gr / total
             * const.e / const.hbar)                              # A/m2
AREA = 10e-12                                                     # m2
current = density_j * AREA
noise = np.sqrt(2 * const.e * current * f_ideal)
doping = (2 * MASS_WELL * const.m_e * FERMI * const.e)**1.5 / (
    3 * np.pi**2 * const.hbar**3)
length = D_EMITTER + D_WELL + matched


def occupation_ratio(temperature):
    y = (FERMI - LEVEL) * const.e / (const.k * temperature)
    return 1 - 1 / (1 + np.exp(-y)) / np.logaddexp(0, y)


y_room = (FERMI - LEVEL) * const.e / (const.k * 300)
mean_f = quad(lambda s: 1 / (1 + np.exp(s - y_room)), 0, 50)[0]
mean_f2 = quad(lambda s: 1 / (1 + np.exp(s - y_room))**2, 0, 50)[0]
assert abs(mean_f2 / mean_f - occupation_ratio(300)) < 1e-7
f_cold, f_room = (1 - 2 * gl * gr / total**2 * occupation_ratio(temp)
                  for temp in (4.2, 300))
backflow = np.exp(-(LEVEL + bias - FERMI) * const.e / (const.k * 300))
PERMITTIVITY = 9.5
arm_left, arm_right = D_EMITTER + D_WELL / 2, D_WELL / 2 + matched
shift_per_density = (const.e * arm_left * arm_right / length * 1e-9
                     / (PERMITTIVITY * const.epsilon_0))          # eV m2
stored = dos * (FERMI - LEVEL) * gl / total
lam = dos * shift_per_density
f_charged = fano(gl * (1 + lam), gr)
BROADENING, POLAR_FIELD = 5e-3, 10.0

print("Chain test (hopping = 1): GL GR | F dynamics, F scattering,"
      " formula with band shift | F at widths/100, formula")
for row in chain_rows:
    print("  %.2f %.2f | %.4f %.4f %.4f | %.4f %.4f" % row)
print("Rate equation GL:GR = 1:3, F = %.5f; formula %.5f"
      % (rate_fano, fano(1, 3)))
print("Inputs: masses well %.2f, barrier %.2f m0; offset %.1f eV"
      % (MASS_WELL, MASS_BARRIER, OFFSET))
print("Emitter barrier %.1f nm, well %.1f nm" % (D_EMITTER, D_WELL))
print("Fermi level %.2f eV, resonance %.2f eV above emitter edge"
      % (FERMI, LEVEL))
print("Emitter density at 0 K: %.2e cm^-3" % (doping * 1e-6))
print("Collector barrier nm, bias V, GL ueV, GR ueV |"
      " F formula, F full 1D, F full 3D, peak T")
for d, v, a, b, f0, f1, f3, peak in table:
    print("  %.3f %.4f %.3f %.3f | %.4f %.4f %.4f %.4f"
          % (d, v, a * 1e6, b * 1e6, f0, f1, f3, peak))
print("Last row: collector thickness for equal widths; its data follow")
print("Mean field: %.3f MV/cm" % (bias / length * 10))
print("Total width: %.3f ueV; lifetime hbar/G: %.2f ps"
      % (total * 1e6, const.hbar / (total * const.e) * 1e12))
print("Current density: %.3f kA/cm2" % (density_j * 1e-7))
print("Area %.0f um2: current %.4f mA, noise %.3f pA/sqrt(Hz)"
      % (AREA * 1e12, current * 1e3, noise * 1e12))
print("Full Poisson noise: %.3f pA/sqrt(Hz)"
      % (np.sqrt(2 * const.e * current) * 1e12))
print("Finite-window change of F, single Lorentzian channel: %.2e"
      % (window_fano(gl, gr, FERMI - LEVEL) - f_ideal))
print("F with thermal emitter: %.4f at 4.2 K, %.4f at 300 K"
      % (f_cold, f_room))
print("Occupation ratio <f^2>/<f> at 300 K: %.4f" % occupation_ratio(300))
print("Collector occupation at resonance, 300 K: %.2e" % backflow)
print("Relative permittivity (rough input): %.1f" % PERMITTIVITY)
print("Stored well density: %.3e cm^-2; potential at centre sheet %.1f meV"
      % (stored * 1e-4, stored * shift_per_density * 1e3))
print("Charging lambda if level follows that potential: %.3f; F estimate: %.4f"
      % (lam, f_charged))
print("Scattering broadening (rough input) %.1f meV = %.0f times G"
      % (BROADENING * 1e3, BROADENING / total))
print("Polar-growth field step (rough input) %.0f MV/cm:"
      " %.2f eV as full step times emitter barrier thickness"
      % (POLAR_FIELD, POLAR_FIELD * D_EMITTER / 10))
print("tests ok")
```

Running it gives:

```
Chain test (hopping = 1): GL GR | F dynamics, F scattering, formula with band shift | F at widths/100, formula
  0.10 0.10 | 0.4683 0.4683 0.4682 | 0.4997 0.5000
  0.05 0.15 | 0.6012 0.6012 0.6011 | 0.6248 0.6250
Rate equation GL:GR = 1:3, F = 0.62500; formula 0.62500
Inputs: masses well 0.20, barrier 0.30 m0; offset 2.0 eV
Emitter barrier 1.2 nm, well 2.0 nm
Fermi level 0.10 eV, resonance 0.05 eV above emitter edge
Emitter density at 0 K: 1.28e+19 cm^-3
Collector barrier nm, bias V, GL ueV, GR ueV | F formula, F full 1D, F full 3D, peak T
  1.000 0.3716 6.920 203.645 | 0.9364 0.9364 0.9364 0.1270
  1.200 0.3893 6.921 50.508 | 0.7880 0.7880 0.7879 0.4239
  1.600 0.4247 6.921 3.169 | 0.5691 0.5691 0.5691 0.8617
  2.000 0.4601 6.921 0.205 | 0.9442 0.9442 0.9442 0.1116
  1.487 0.4147 6.921 6.921 | 0.5000 0.5000 0.4999 1.0000
Last row: collector thickness for equal widths; its data follow
Mean field: 0.885 MV/cm
Total width: 13.842 ueV; lifetime hbar/G: 47.55 ps
Current density: 3.519 kA/cm2
Area 10 um2: current 0.3519 mA, noise 7.508 pA/sqrt(Hz)
Full Poisson noise: 10.618 pA/sqrt(Hz)
Finite-window change of F, single Lorentzian channel: -4.41e-05
F with thermal emitter: 0.5036 at 4.2 K, 0.7111 at 300 K
Occupation ratio <f^2>/<f> at 300 K: 0.5777
Collector occupation at resonance, 300 K: 7.47e-07
Relative permittivity (rough input): 9.5
Stored well density: 2.089e+12 cm^-2; potential at centre sheet 46.4 meV
Charging lambda if level follows that potential: 1.858; F estimate: 0.6159
Scattering broadening (rough input) 5.0 meV = 361 times G
Polar-growth field step (rough input) 10 MV/cm: 1.20 eV as full step times emitter barrier thickness
tests ok
```
